\section*{Neutrality Level of an Ionic Chain from Tersoff's Green Function}

\section{A midpoint outside the gap}

An ionic chain has a gap of 1.40 eV. The midpoint of its two bands, averaged over the Brillouin zone, lies 1.50 eV above the valence edge, which is inside the conduction band. The Green function of the same chain, followed to large distance, changes sign 0.56 eV above the valence edge. Both numbers are offered as the level at which gap states turn from valence-like to conduction-like, yet they differ by 0.94 eV.

The level matters at a metal contact. Metal states at gap energies decay into the semiconductor, and these tails are built from its valence and conduction states. Tersoff's criterion places the neutrality level $E_B$ where the two contributions to the bulk Green function balance at large distance. If the interface charge then holds the metal Fermi level near $E_B$, the barriers are $E_c-E_B$ for electrons and $E_B-E_v$ for holes. This is a bulk criterion and does not prove that a given contact pins there. It concerns the far tail of the gap states. The Fermi level at which the total interface charge vanishes also depends on how the crystal is terminated and how strongly it couples to the metal.

\section{The function whose sign is sought}

For Bloch states $\psi_{nk}$ and a lattice translation $R$,
\begin{equation}
\int dr\,G(r,r+R;E)=\sum_{nk}\frac{\int dr\,\psi_{nk}(r)\psi^*_{nk}(r+R)}{E-E_n(k)}
=\sum_{nk}\frac{e^{-ikR}}{E-E_n(k)},
\end{equation}
because $\psi^*_{nk}(r+R)=e^{-ikR}\psi^*_{nk}(r)$ and the states are normalized. From here on $k$ is measured in units of $1/a$, with $a$ the cell length, and $R=ma$. Since $E_n(-k)=E_n(k)$, only the cosine survives. Per cell,
\begin{equation}
G(m,E)=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,\cos(mk)\sum_n\frac{1}{E-E_n(k)} .
\label{G}
\end{equation}
With two bands, $D=(E-E_v)(E-E_c)$ is the determinant of $E-H(k)$, and the sum over $n$ equals $\partial_E D/D=\partial_E\ln D$.

\section{The nearest-neighbour chain by hand}

Put orbital A at energy $+\Delta$ and orbital B, half a cell away, at $-\Delta$. The orbitals are orthonormal and spin is left out. Hopping $t$ to the two neighbours gives the off-diagonal element $t(e^{ik/2}+e^{-ik/2})=2t\cos(k/2)$. Its square is $2t^2(1+c)$ with $c=\cos k$, so
\begin{equation}
D_0(E,c)=E^2-\Delta^2-2t^2(1+c).
\end{equation}
This is linear in $c$ and vanishes at
\begin{equation}
c_1(E)=-1-\frac{\Delta^2-E^2}{2t^2},\qquad c_1'(E)=\frac{E}{t^2}.
\end{equation}
Inside the gap, $|E|<\Delta$, the root lies below $-1$ and belongs to a complex wavevector. Since $D_0=2t^2(c_1-c)$,
\begin{equation}
\frac{\partial_E D_0}{D_0}=\frac{c_1'}{c_1-c}.
\end{equation}

The Fourier coefficient of this fraction follows from a geometric series. Write $c_1=\tfrac12(\lambda+1/\lambda)$ with $|\lambda|<1$. Then
\begin{equation}
c_1-\cos k=\frac{(1-\lambda e^{ik})(1-\lambda e^{-ik})}{2\lambda}.
\end{equation}
Summing the powers $n\ge0$ and $n<0$ separately gives
\begin{equation}
\sum_{n=-\infty}^{\infty}\lambda^{|n|}e^{ikn}
=\frac{1}{1-\lambda e^{ik}}+\frac{\lambda e^{-ik}}{1-\lambda e^{-ik}}
=\frac{1-\lambda^2}{(1-\lambda e^{ik})(1-\lambda e^{-ik})}.
\end{equation}
Hence
\begin{equation}
\int\frac{dk}{2\pi}\frac{\cos mk}{c_1-\cos k}=\frac{2\lambda}{1-\lambda^2}\lambda^m=\frac{2\lambda^m}{1/\lambda-\lambda},
\label{fourier}
\end{equation}
and
\begin{equation}
G(m,E)=\frac{2E}{t^2}\,\frac{\lambda^m}{1/\lambda-\lambda}.
\end{equation}
The sign change is at $E=0$ for every $m$. There $c_1'=0$: the root is farthest from the real zone and the decay is fastest. For $\Delta=0.7$ eV and $t=1.2$ eV,
\begin{equation}
c^*=-1-\frac{0.49}{2.88}=-1.17014,\qquad
\lambda=-1.17014+\sqrt{1.17014^2-1}=-0.5625 .
\end{equation}
The band midpoint is also zero at every $k$, so averaging it over the zone gives the same level as the Green function. This chain cannot tell the two recipes apart.

\section{Adding second-neighbour hopping}

Let each orbital also hop to its own kind in the next cell with amplitude $t_2$. Both diagonal elements gain $2t_2\cos k=sc$, with $s=2t_2$. The whole Bloch matrix is shifted by $sc$, so
\begin{equation}
D(E,c)=D_0(E-sc,c)=(E-sc)^2-\Delta^2-2t^2(1+c),
\label{D}
\end{equation}
\begin{equation}
E_{c,v}=sc\pm W,\qquad W=\sqrt{\Delta^2+2t^2(1+c)} .
\end{equation}
The midpoint at real $k$ is now $s\cos k$. Its zone average is still zero, whatever $s$ is.

\paragraph{Where the gap is.} Take $s>0$. The conduction band rises with $c$, so its minimum is $E_c=-s+\Delta$ at $c=-1$. The valence band is convex in $c$, because $d^2W/dc^2=-t^4/W^3<0$, so its maximum is at an end of the interval. The end $c=-1$ wins if
\begin{equation}
-s-\Delta>s-\sqrt{\Delta^2+4t^2}
\;\Longleftrightarrow\;(2s+\Delta)^2<\Delta^2+4t^2
\;\Longleftrightarrow\; s(s+\Delta)<t^2 .
\label{cond}
\end{equation}
The gap is then $2\Delta$, direct at the zone edge and centred at $-s$. For $t_2=0.4$ eV, $s(s+\Delta)=1.20$ eV$^2$ is below $t^2=1.44$ eV$^2$, and the edges are at $-1.50$ and $-0.10$ eV.

\paragraph{Two decaying waves.} As a polynomial in $c$,
\begin{equation}
D=s^2c^2-2(Es+t^2)c+E^2-\Delta^2-2t^2=s^2(c-c_1)(c-c_2).
\end{equation}
For $E$ in the gap, $D=(E-E_v)(E-E_c)$ is negative for all $c$ in $[-1,1]$. An upward parabola that is negative on this interval has two real roots outside it, $c_1<-1$ and $c_2>1$. Their sum is
\begin{equation}
c_1+c_2=\frac{2(Es+t^2)}{s^2}>\frac{2\,[t^2-s(s+\Delta)]}{s^2}>0,
\label{sum}
\end{equation}
where $E>-s-\Delta$ and (\ref{cond}) were used. So $|c_1|<c_2$, hence $|\lambda_1|>|\lambda_2|$, and wave 1 reaches farther.

The prefactor $s^2$ does not depend on $E$. Differentiating $\ln D$ at fixed $c$ therefore gives $\partial_E D/D=\sum_j c_j'/(c_j-c)$, and (\ref{fourier}) applies to each term:
\begin{equation}
G(m,E)=\sum_{j=1,2}\frac{2c_j'\lambda_j^m}{1/\lambda_j-\lambda_j}.
\label{res}
\end{equation}
From $c_j=\frac12(\lambda_j+1/\lambda_j)$ one has $2c_j'=(1-\lambda_j^{-2})\lambda_j'=-(\lambda_j'/\lambda_j)(1/\lambda_j-\lambda_j)$. Thus, for $m\ge1$,
\begin{equation}
G(m,E)=-\sum_j\lambda_j^{m-1}\lambda_j'=-\frac1m\frac{d}{dE}\sum_j\lambda_j^m .
\label{lam}
\end{equation}
At $E=-1.1$, $-0.7$ and $-0.5$ eV and $m=1,4,7$, formula (\ref{res}), the zone sum (\ref{G}) and the matrix inverse of an open chain of 100 cells agree to $10^{-10}$ eV$^{-1}$.

\paragraph{The level.} At large $m$ wave 1 decides the sign. Since $\lambda_1<0$, $G$ alternates with $m$, and the factor $(-1)^m$ removes this:
\begin{equation}
(-1)^mG\simeq-\frac{2c_1'|\lambda_1|^m}{1/|\lambda_1|-|\lambda_1|}.
\end{equation}
Following the root along $D(E,c_1(E))=0$ gives $c_1'=-\partial_ED/\partial_cD$. The slope $\partial_cD$ is negative at the left root, so $c_1'$ has the sign of $\partial_ED=2(E-sc_1)$. It vanishes when $E=sc_1$. Putting this into (\ref{D}) leaves $\Delta^2+2t^2(1+c)=0$, so $c^*$ is the value found by hand, and
\begin{equation}
E_B=sc^*=-s\left(1+\frac{\Delta^2}{2t^2}\right).
\label{EB}
\end{equation}
Condition (\ref{cond}) implies $s\Delta<t^2$, so $E_B$ lies less than $\Delta/2$ from the gap centre and is safely inside the gap. Because $c_1=-1$ at both gap edges and $c_1<-1$ between them, $c_1'$ is negative below $E_B$ and positive above. The function $(-1)^mG$ therefore passes from positive to negative. For the example, $E_B=-0.8\times1.17014=-0.9361$ eV.

For $s<0$, $D$ is unchanged when $E$ and $s$ both change sign, so $E_B$ changes sign too, and (\ref{cond}) holds with $|s|$.

\section{What the zone average misses}

The level is a band midpoint, $sc$, but taken at the complex wavevector where the two bands meet. The zone average gives all real $k$ equal weight, and its error relative to $E_B$ is
\begin{equation}
0-E_B=s+\frac{s\Delta^2}{2t^2}=0.800+0.136=0.936\ \mathrm{eV}.
\end{equation}
The first term is the distance from the average to the midpoint at the zone edge, where the gap is. The second is the step from the zone edge to $c^*$, and it is all the error that remains if one uses the gap centre. With $\Delta$ and $t$ held fixed, energies above the valence edge are:

\begin{center}
\begin{tabular}{cccc}
$t_2$ (eV) & $E_B$ (eV) & zone average (eV) & error (eV)\\
0.0 & 0.700 & 0.700 & 0.000\\
0.1 & 0.666 & 0.900 & 0.234\\
0.2 & 0.632 & 1.100 & 0.468\\
0.3 & 0.598 & 1.300 & 0.702\\
0.4 & 0.564 & 1.500 & 0.936
\end{tabular}
\end{center}

The average enters the conduction band when $0>-s+\Delta$, that is, for $t_2>0.35$ eV. An error of this size belongs to this chain, whose midpoint sweeps over $2s=1.6$ eV across the zone, and should not be carried over to real crystals. In an empirical-pseudopotential band structure of GaAs without spin-orbit coupling, the zone-averaged midpoint between the lowest conduction band and the two highest valence bands lies about 0.6 eV above the valence top, and so does the sign change of $G$ at two and three lattice steps along [110]. Nor is a level above the conduction edge by itself a sign of failure: in InAs the neutrality level is commonly placed there.

The smaller term has a reading in terms of masses. Near the zone edge, $k=\pi+q$ and $1+c\simeq q^2/2$, so
\begin{equation}
E_{c,v}\simeq -s\pm\Delta+\frac{q^2}{2}\left(s\pm\frac{t^2}{\Delta}\right),\qquad
\frac{\hbar^2}{m_{c,v}a^2}=\frac{t^2}{\Delta}\pm s ,
\end{equation}
with $m_v$ the positive hole mass. The difference of the inverse masses divided by their sum is $s\Delta/t^2=(m_v-m_c)/(m_v+m_c)$. With $E_g=2\Delta$,
\begin{equation}
E_B+s=-\frac{s\Delta^2}{2t^2}=-\frac{E_g}{4}\,\frac{m_v-m_c}{m_v+m_c}.
\label{mass}
\end{equation}
For $a=0.5$ nm the masses are $m_c=0.107\,m_0$ and $m_v=0.242\,m_0$, and (\ref{mass}) gives $-0.136$ eV. In this chain the electron is the lighter carrier, $m_c<m_v$, so by (\ref{mass}) the level lies below the gap centre, nearer the valence band.

The band-resolved sums show the balance directly. At $m=20$ and 0.3 eV below $E_B$, the valence part of $G$ is $2.0\times10^{-5}$ eV$^{-1}$ and the conduction part $-2.4\times10^{-7}$ eV$^{-1}$. At 0.3 eV above, they are $2.1\times10^{-7}$ and $-7.9\times10^{-6}$ eV$^{-1}$.

\section{How far is far enough}

At finite $m$ wave 2 displaces the zero by $\delta_m$. By (\ref{lam}), the zero obeys $\lambda_1^{m-1}\lambda_1'+\lambda_2^{m-1}\lambda_2'=0$, with $\lambda_j'=2c_j'/(1-\lambda_j^{-2})$. Two slopes near $E_B$ are needed. Differentiating $D(E,c_1(E))=0$ twice at $c_1'=0$ gives $2+\partial_cD\,c_1''=0$. There $\partial_cD=-2s(E-sc)-2t^2=-2t^2$, so $c_1''=1/t^2$ and $c_1'\simeq\delta_m/t^2$. Differentiating (\ref{sum}) gives $c_1'+c_2'=2/s$, so $c_2'=2/s$ at $E_B$. To leading order,
\begin{equation}
\delta_m\simeq-\left(\frac{\lambda_2}{\lambda_1}\right)^{m-1}\frac{2t^2}{s}\,\frac{1-\lambda_1^{-2}}{1-\lambda_2^{-2}} .
\end{equation}
With $\lambda_1=-0.5625$ and $\lambda_2=0.1537$, the ratio is $-0.273$ and the prefactor $3.6\times(-2.16)/(-41.3)=0.188$ eV. The error alternates in sign and shrinks about fourfold per cell:

\begin{center}
\begin{tabular}{ccc}
$m$ & found $\delta_m$ (meV) & leading order (meV)\\
1 & $-225$ & $-188$\\
2 & 47.0 & 51.4\\
4 & 3.79 & 3.84\\
8 & 0.0214 & 0.0214
\end{tabular}
\end{center}

\section{The method in general}

For a one-dimensional crystal whose slowest decaying wave in the gap has a real $\lambda_1$:
\begin{enumerate}
\item Diagonalize $H(k)$ on $N$ equally spaced points and form $G(m,E)$ from (\ref{G}).
\item Multiply by $\sigma^m$, where $\sigma$ is the sign of $\lambda_1$ near the level sought, here $-1$. Close to a band edge the sign is $-1$ if that edge lies at the zone edge and $+1$ if it lies at the zone centre, but deeper in the gap another wave may be the slowest.
\item Find the sign change between the band edges.
\item Raise $m$ until the root settles, keeping $m$ well below $N/2$.
\end{enumerate}
The last condition arises because the mesh average of $e^{ikn}$ is 1 whenever $n$ is a multiple of $N$. The mesh therefore returns $\sum_jG(|m+jN|,E)$ over all integers $j$. With $N=12$ and $m=8$ the nearest image is at distance 4. The root comes out at $-0.9327$ eV, close to the true $m=4$ root, $-0.9323$ eV, and not to the $m=8$ root, $-0.9361$ eV. Very large $m$ also fails, since $G$ falls as $|\lambda_1|^m$ and sinks into rounding noise.

Unequal second-neighbour hoppings $t_A$ and $t_B$ give
\begin{equation}
D=(E-\Delta-2t_Ac)(E+\Delta-2t_Bc)-2t^2(1+c).
\end{equation}
Now $\partial_ED=0$ means $E=(t_A+t_B)c$. The two brackets become $\mp[\Delta+(t_A-t_B)c]$, so
\begin{equation}
E_B=(t_A+t_B)c^*,\qquad[\Delta+(t_A-t_B)c^*]^2+2t^2(1+c^*)=0,
\end{equation}
provided this turning point belongs to the slowest wave. For $t_A=0.5$ and $t_B=0.3$ eV the condition is $0.04c^2+3.16c+3.37=0$. The root near $-1$ is $c^*=-1.081$, so $E_B=-0.865$ eV, and the sign change at $m=16$ agrees. The zone average is again zero.

The method needs care when the slowest waves form a complex pair, since $\lambda^m$ then oscillates with $m$. It also needs care when (\ref{cond}) fails: near the valence edge the slowest wave is then number 2, with $\lambda_2>0$, and $(-1)^m$ is the wrong factor there. The sign change need then be neither unique nor present. Near $E=-t^2/s$ the two waves decay equally fast, and for one parity of $m$ they cancel and give a zero that is not a turning point. For $s=1.0$ eV there are two zeros at $m=17$, at $-1.40$ and $-1.17$ eV, and only the second is (\ref{EB}). For $s=1.2$ eV, (\ref{EB}) lies below the valence edge, and $G$ changes sign in the gap at $m=16$ but not at $m=17$.

\section{Beside a metal--GaAs contact}

The gap is roughly that of GaAs. The electron mass, $0.107\,m_0$, is about half as large again as the rough real value of $0.07\,m_0$, and one hole band stands for several. The model barriers are 0.84 eV for electrons and 0.56 eV for holes. Measured electron barriers on GaAs are roughly 0.8 eV, but the neglected effects are too large for this to confirm the model. The largest of those estimated here is the valence structure: with rough heavy and light hole masses of 0.5 and $0.08\,m_0$, (\ref{mass}) puts the level 0.26 or 0.02 eV below the gap centre, a spread of 0.24 eV. This is only a guide to the size of the effect, since a chain with the heavy mass and $a=0.5$ nm would violate (\ref{cond}), on which (\ref{mass}) rests. A rough spin-orbit splitting of 0.34 eV raises the valence top by a third of itself, 0.11 eV, and lowers the hole barrier equally if $E_B$ stays put. A thermal gap reduction of 0.1 eV, at fixed $t$ and $t_2$, lowers $E_B-E_v$ by 0.03 eV.

Pinning is also incomplete. Suppose the metal would, without interface charge, put its Fermi level a distance $M$ from $E_B$. Interface states of density $D_s$ per area and energy, with dipole width $d$, oppose the actual offset $x$, so that $x=M-(e^2D_sd/\varepsilon_0)x$, or $x=SM$ with $S=1/(1+e^2D_sd/\varepsilon_0)$. The assumed values $D_s=3\times10^{14}$ cm$^{-2}$eV$^{-1}$ and $d=0.2$ nm give $S=0.084$, and a misfit of 0.5 eV moves the barrier by 0.04 eV. At 300 K, a doping of $10^{17}$ cm$^{-3}$, a relative permittivity of 13 and zero bias, the peak field of 0.15 MV/cm lowers the electron barrier by another 0.04 eV through the image force. The tunnelling energy $E_{00}=\frac{\hbar e}{2}\sqrt{N_d/(m_c\varepsilon)}$, with $N_d$ the doping and $\varepsilon$ the permittivity, is 5 meV with the model mass and 6 meV with $0.07\,m_0$, against $k_BT=26$ meV, so at this doping electrons cross near the top of the barrier and not at its foot. Tunnelling just below the top can still raise the current appreciably. The remaining figures are in the numerical output.

\section*{Computed values}
\begin{verbatim}
Delta = 0.7 eV, t = 1.2 eV, t2 = 0.4 eV, a = 0.5 nm
s = 0.800 eV; s(s+Delta) = 1.200 eV^2; t^2 = 1.440 eV^2
largest s with zone-edge valence top = 0.9000 eV
valence edge = -1.5000 eV, conduction edge = -0.1000 eV
gap = 1.4000 eV, gap centre = -0.8000 eV
at E_B: c1 = -1.17014, c2 = 3.32986
at E_B: lambda1 = -0.56250, lambda2 = 0.15370
lambda2/lambda1 = -0.27325, error prefactor = 0.18820 eV
cells m | sign change (eV) | minus E_B (meV) | predicted (meV)
 1 | -1.1612590 | -225.14785 | -188.19507
 2 | -0.8890743 | 47.03679 | 51.42454
 3 | -0.9507092 | -14.59809 | -14.05182
 4 | -0.9323209 | 3.79018 | 3.83968
 6 | -0.9358248 | 0.28628 | 0.28669
 8 | -0.9360897 | 0.02140 | 0.02141
E_B: sign change at m=16 = -0.9361111 eV, closed = -0.9361111 eV
m=20, E_B-0.3 eV: G_val = 2.039e-05, G_cond = -2.444e-07 1/eV
m=20, E_B+0.3 eV: G_val = 2.113e-07, G_cond = -7.895e-06 1/eV
12-point mesh, m=8: sign change = -0.9326634 eV
tA = 0.5 eV, tB = 0.3 eV: c* = -1.08125, E_B = -0.86500 eV
t2 (eV) | E_B-Ev (eV) | zone midpoint-Ev (eV) | its error (eV)
0.0 | 0.7000 | 0.7000 | 0.0000
0.1 | 0.6660 | 0.9000 | 0.2340
0.2 | 0.6319 | 1.1000 | 0.4681
0.3 | 0.5979 | 1.3000 | 0.7021
0.4 | 0.5639 | 1.5000 | 0.9361
gap-centre error = 0.1361 eV
electron mass = 0.1067 m0, hole mass = 0.2425 m0
E_B - gap centre = -0.1361 eV, from masses = -0.1361 eV
barriers at E_B: electrons 0.8361 eV, holes 0.5639 eV
decay length at E_B: amplitude 0.8690 nm, density 0.4345 nm
rough masses (m0): electron 0.07, heavy 0.5, light 0.08
mass estimate of E_B-centre: heavy -0.264 eV, light -0.023 eV
spin-orbit splitting 0.34 eV raises valence top by 0.113 eV
thermal gap change -0.1 eV: E_B-Ev changes -0.030 eV
interface states 3e+14 /(cm2 eV), dipole width 0.2 nm
pinning slope S = 0.084; misfit 0.5 eV moves barrier 0.042 eV
T = 300 K, doping = 1e+17 cm-3, permittivity = 13.0
Nc = 8.74e+17 cm-3, band bending = 0.780 eV
peak field = 0.147 MV/cm, image lowering = 40.4 meV
tunnelling energy E00 = 4.99 meV, kT = 25.85 meV
\end{verbatim}
